**Levich limiting current at finite Schmidt number**

The program computes the limiting current density j of an ideal rotating disk from the full von Karman velocity profile and compares it with the Levich value j_L. The Schmidt number is Sc = ν/D, with ν the kinematic viscosity and D the ion's diffusivity. The result is j_L/j = 1 + 0.298 Sc^(−1/3) + 0.145 Sc^(−2/3) + 0.070 Sc^(−1) + …. Symbolic algebra confirms the radial, azimuthal and continuity equations of the similarity flow, and two integral identities check the computed wall slopes. The program asserts that the remainder after two corrections follows the third coefficient at Sc = 1000 and 10000, and that a finite-difference solution of the transport equation reproduces the current. At Sc = 1000 the output shows j_L 3.13% above the full result: 10.96 against 10.63 mA/cm² for the copper example. It also sizes neglected effects, of which oxygen reduction in an unpurged bath is the largest, at about 8% of the copper current.

## Numerical verification

```python
"""
Limiting current of a rotating disk electrode at finite Schmidt number Sc.

Result under test:
    j_Levich / j = 1 + c1 Sc^(-1/3) + c2 Sc^(-2/3) + c3 Sc^(-1) + ...
and j_Levich is about three percent too high at Sc = 1000.

Symbols: zeta = z sqrt(omega/nu), z = distance from the disk;
v_r = r omega F, v_theta = r omega G, v_z = sqrt(nu omega) H;
a = F'(0), b = G'(0), Phi = integral of H from 0 to zeta, Sc = nu/D;
I(Sc) = integral of exp(Sc Phi) over zeta from 0 to infinity;
j = n F_c D c_bulk sqrt(omega/nu) / I(Sc), F_c = Faraday constant.
Lengths in cm, concentrations in mol/cm3, currents in A/cm2.
"""
import numpy as np
import sympy as sp
from scipy.constants import physical_constants
from scipy.integrate import quad, simpson, solve_bvp, solve_ivp
from scipy.linalg import solve_banded
from scipy.special import gamma

FARADAY = physical_constants["Faraday constant"][0]

# --- Similarity form reduces the Navier-Stokes equations (nu = omega = 1) ---
r, z = sp.symbols("r z", positive=True)
Fs, Gs, Hs = [sp.Function(name)(z) for name in "FGH"]
vr, vt, vz = r * Fs, r * Gs, Hs


def vector_laplacian(v):
    return sp.diff(sp.diff(r * v, r) / r, r) + sp.diff(v, z, 2)


radial = vr * vr.diff(r) + vz * vr.diff(z) - vt**2 / r - vector_laplacian(vr)
swirl = vr * vt.diff(r) + vz * vt.diff(z) + vr * vt / r - vector_laplacian(vt)
divergence = sp.diff(r * vr, r) / r + vz.diff(z)
assert sp.simplify(radial / r - (Fs**2 - Gs**2 + Hs * Fs.diff(z)
                                 - Fs.diff(z, 2))) == 0
assert sp.simplify(swirl / r - (2 * Fs * Gs + Hs * Gs.diff(z)
                                - Gs.diff(z, 2))) == 0
assert sp.simplify(divergence - (2 * Fs + Hs.diff(z))) == 0


# --- Von Karman flow: boundary-value problem, then accurate wall region ---
def karman(zeta, y):
    F, dF, G, dG, H = y
    return np.array([dF, F * F - G * G + H * dF, dG,
                     2 * F * G + H * dG, -2 * F])


def boundary(wall, far):
    return np.array([wall[0], wall[2] - 1, wall[4], far[0], far[2]])


mesh = np.linspace(0, 20, 401)
decay = np.exp(-mesh)
guess = np.array([0.5 * mesh * decay, 0.5 * (1 - mesh) * decay,
                  decay, -decay, -0.9 * (1 - decay)**2])
bvp = solve_bvp(karman, boundary, mesh, guess, tol=1e-9, max_nodes=50000)
assert bvp.success
a, b = bvp.sol(0.0)[1], bvp.sol(0.0)[3]
fine = np.linspace(0, 20, 20001)
Ff, _, Gf, _, Hf = bvp.sol(fine)
assert Ff.min() > -1e-6                      # outward flow at all heights
a_integral = simpson(Gf**2 - 3 * Ff**2, x=fine)
b_integral = -4 * simpson(Ff * Gf, x=fine)
assert abs(a_integral - a) < 1e-6 and abs(b_integral - b) < 1e-6

flow = solve_ivp(lambda s, y: np.append(karman(s, y[:5]), y[4]), (0, 4),
                 [0, a, 1, b, 0, 0], method="DOP853", rtol=1e-12,
                 atol=1e-15, max_step=0.02, dense_output=True)
assert flow.success
assert abs(flow.y[4, -1] - bvp.sol(4.0)[4]) < 1e-5

# Wall expansion of the axial velocity
s = 0.1
H_series = -a * s**2 + s**3 / 3 + b * s**4 / 6 + b**2 * s**5 / 30
assert abs(flow.sol(s)[4] - H_series) < 1e-8

# The inflow is weaker than its leading wall form at every height
assert np.all(-Hf[10:] < a * fine[10:]**2)

# --- Transport integral by quadrature and its expansion ---
gauss_x, gauss_w = np.polynomial.legendre.leggauss(120)


def transport_integral(Sc, suction=0.0):
    """I(Sc); suction = wall inflow speed * sqrt(nu/omega) / D."""
    top = min(4.0, 8 * (3 / (a * Sc))**(1 / 3))
    zeta = 0.5 * top * (gauss_x + 1)
    weight = np.exp(Sc * flow.sol(zeta)[5] - suction * zeta)
    return 0.5 * top * np.dot(gauss_w, weight)


def moment(n):
    return gamma((n + 1) / 3) / 3


for n in (0, 4, 5, 6, 8, 9, 12):
    direct = quad(lambda t: t**n * np.exp(-t**3), 0, 6, epsabs=1e-12)[0]
    assert abs(direct / moment(n) - 1) < 1e-8

g1, g2, g3 = 1 / (4 * a), b / (10 * a), b**2 / (60 * a)
scale = (3 / a)**(1 / 3)
c1 = scale * g1 * moment(4) / moment(0)
c2 = scale**2 * (g2 * moment(5) + g1**2 / 2 * moment(8)) / moment(0)
c3 = scale**3 * (g3 * moment(6) + g1 * g2 * moment(9)
                 + g1**3 / 6 * moment(12)) / moment(0)
levich_prefactor = 1 / (gamma(4 / 3) * scale)


def levich_ratio(Sc):
    """j_Levich / j from the full velocity profile."""
    return transport_integral(Sc) * levich_prefactor * Sc**(1 / 3)


# What is left after two corrections must follow the third one
for Sc_test, tolerance in ((1e3, 0.10), (1e4, 0.05)):
    x = Sc_test**(-1 / 3)
    remainder = levich_ratio(Sc_test) - 1 - c1 * x - c2 * x**2
    assert abs(remainder / (c3 * x**3) - 1) < tolerance

# --- Worked example: copper from dilute acid sulphate near 40 C (rough) ---
D, nu, n_el, c_bulk = 8e-6, 8e-3, 2, 1.0e-5
rpm, radius, T = 1000.0, 0.25, 313.0
omega = 2 * np.pi * rpm / 60
Sc = nu / D
length = np.sqrt(nu / omega)


def current(n, diff, visc, conc, suction=0.0):
    I = transport_integral(visc / diff, suction)
    return n * FARADAY * diff * conc * np.sqrt(omega / visc) / I


j_full = current(n_el, D, nu, c_bulk)
j_levich = (levich_prefactor * n_el * FARADAY * D**(2 / 3)
            * nu**(-1 / 6) * np.sqrt(omega) * c_bulk)
ratio = j_levich / j_full
x = Sc**(-1 / 3)
j_series = j_levich / (1 + c1 * x + c2 * x**2)
delta_levich = n_el * FARADAY * D * c_bulk / j_levich
delta_full = n_el * FARADAY * D * c_bulk / j_full
zeta_layer = delta_full / length
inflow_ratio = -flow.sol(zeta_layer)[4] / (a * zeta_layer**2)

# Independent road: finite differences for D c'' = v_z c' in centimetres
N = 6000
grid = np.linspace(0, 1.2 * length, N + 1)
h = grid[1]
v = np.sqrt(nu * omega) * flow.sol(grid[1:-1] / length)[4]
lower, upper = D / h**2 + v / (2 * h), D / h**2 - v / (2 * h)
bands = np.zeros((3, N - 1))
bands[0, 1:], bands[1], bands[2, :-1] = upper[:-1], -2 * D / h**2, lower[1:]
rhs = np.zeros(N - 1)
rhs[-1] = -upper[-1] * c_bulk
conc = solve_banded((1, 1), bands, rhs)
j_grid = n_el * FARADAY * D * (4 * conc[0] - conc[1]) / (2 * h)
assert abs(j_grid / j_full - 1) < 2e-5
assert abs(j_series / j_full - 1) < 2e-4
assert 0.025 < ratio - 1 < 0.035

# Diffusivity that the Levich formula would return from the true current
D_inferred = (j_full / (levich_prefactor * n_el * FARADAY * nu**(-1 / 6)
                        * np.sqrt(omega) * c_bulk))**1.5
assert abs(D_inferred / D - ratio**-1.5) < 1e-10

# --- Effects left out of the model, for the same numbers ---
c_oxygen, D_oxygen = 2e-7, 2.5e-5            # air-saturated bath, rough
oxygen_share = current(4, D_oxygen, nu, c_oxygen) / j_full

acid = 1.0e-3                                # H+ with HSO4-, mol/cm3
anion = acid + 2 * c_bulk
migration = 3 + 2 * acid / c_bulk - 2 * np.sqrt(acid * anion) / c_bulk
phi_wall = 0.5 * np.log(acid / anion)        # potential in units of RT/F
drift = quad(lambda p: anion * np.exp(p) - acid * np.exp(-p),
             phi_wall, 0, epsabs=1e-16)[0]
assert abs(1 + drift / c_bulk - migration) < 1e-7

visc_slope = 0.018                           # fall of nu per kelvin, rough
nu_warm = nu * (1 - visc_slope)
D_warm = D * (T + 1) / T * nu / nu_warm
warm_gain = current(n_el, D_warm, nu_warm, c_bulk) / j_full - 1

molar_mass, density = 63.5, 1.06             # g/mol, g/cm3 (rough)
wall_speed = j_full / (n_el * FARADAY) * molar_mass / density
suction_gain = current(n_el, D, nu, c_bulk, wall_speed * length / D) \
    / j_full - 1
shear = a * radius * omega / length
edge_length = np.sqrt(D / shear)
reynolds = omega * radius**2 / nu

print(f"a = F'(0): {a:.6f}; from integral: {a_integral:.6f}")
print(f"b = G'(0): {b:.6f}; from integral: {b_integral:.6f}")
print(f"H far from disk: {Hf[-1]:.5f}")
print(f"g1, g2, g3: {g1:.5f}, {g2:.5f}, {g3:.5f}")
print(f"Gamma(4/3), Gamma(5/3): {gamma(4/3):.6f}, {gamma(5/3):.6f}")
print(f"(3/a)^(1/3): {scale:.5f}")
print(f"Levich prefactor: {levich_prefactor:.5f}")
print(f"c1, c2, c3: {c1:.5f}, {c2:.5f}, {c3:.5f}")
print("Sc | j_L/j full | one correction | two corrections")
for S in (300, 500, 1000, 2000, 10000):
    y = S**(-1 / 3)
    print(f"{S:5d} | {levich_ratio(S):.5f} | {1 + c1*y:.5f} | "
          f"{1 + c1*y + c2*y*y:.5f}")
print(f"D: {D:.1e} cm2/s; nu: {nu:.1e} cm2/s; Sc: {Sc:.0f}")
print(f"Cu(2+): {c_bulk*1e3:.3f} mol/L; electrons n: {n_el}")
print(f"rotation: {rpm:.0f} rpm; omega: {omega:.2f} rad/s")
print(f"disk radius: {radius*10:.1f} mm; temperature: {T:.0f} K")
print(f"sqrt(nu/omega): {length*1e4:.2f} um")
print(f"epsilon at this Sc: {scale*x:.5f}")
print(f"I(Sc) full: {transport_integral(Sc):.6f}")
print(f"I0(Sc) leading: {gamma(4/3)*scale*x:.6f}")
print(f"diffusion layer, Levich: {delta_levich*1e4:.3f} um")
print(f"diffusion layer, full: {delta_full*1e4:.3f} um")
print(f"zeta at layer thickness: {zeta_layer:.4f}")
print(f"inflow there / leading form: {inflow_ratio:.4f}")
print(f"j Levich: {j_levich*1e3:.4f} mA/cm2")
print(f"j full profile: {j_full*1e3:.4f} mA/cm2")
print(f"j two corrections: {j_series*1e3:.4f} mA/cm2")
print(f"j finite differences: {j_grid*1e3:.4f} mA/cm2")
print(f"Levich above full: {100*(ratio-1):.3f} %")
print(f"full below Levich: {100*(1-1/ratio):.3f} %")
print(f"D inferred by Levich: {D_inferred:.3e} cm2/s")
print(f"error of inferred D: {100*(D_inferred/D-1):.2f} %")
print(f"oxygen input: {c_oxygen*1e6:.1f} mmol/L, D {D_oxygen:.1e} cm2/s")
print(f"oxygen current, unpurged: {100*oxygen_share:.1f} % of j")
print(f"acid input: {acid*1e3:.1f} mol/L")
print(f"migration gain, film estimate: {100*(migration-1):.2f} %")
print(f"viscosity slope input: -{100*visc_slope:.1f} %/K")
print(f"current gain for +1 K: {100*warm_gain:.2f} %")
print(f"Cu molar mass: {molar_mass} g/mol; bath: {density} g/cm3")
print(f"wall suction gain: {100*suction_gain:.3f} %")
print(f"rim diffusion length: {edge_length*1e4:.2f} um")
print(f"2l/R, scale of rim effect without its coefficient: {200*edge_length/radius:.3f} %")
print(f"Reynolds number at rim: {reynolds:.0f}")
print("all tests passed")
```

It prints:

```
a = F'(0): 0.510233; from integral: 0.510233
b = G'(0): -0.615922; from integral: -0.615922
H far from disk: -0.88447
g1, g2, g3: 0.48997, -0.12071, 0.01239
Gamma(4/3), Gamma(5/3): 0.892980, 0.902745
(3/a)^(1/3): 1.80489
Levich prefactor: 0.62045
c1, c2, c3: 0.29801, 0.14514, 0.07020
Sc | j_L/j full | one correction | two corrections
  300 | 1.04801 | 1.04452 | 1.04775
  500 | 1.04000 | 1.03755 | 1.03985
 1000 | 1.03133 | 1.02980 | 1.03125
 2000 | 1.02460 | 1.02365 | 1.02457
10000 | 1.01415 | 1.01383 | 1.01414
D: 8.0e-06 cm2/s; nu: 8.0e-03 cm2/s; Sc: 1000
Cu(2+): 0.010 mol/L; electrons n: 2
rotation: 1000 rpm; omega: 104.72 rad/s
disk radius: 2.5 mm; temperature: 313 K
sqrt(nu/omega): 87.40 um
epsilon at this Sc: 0.18049
I(Sc) full: 0.166222
I0(Sc) leading: 0.161173
diffusion layer, Levich: 14.087 um
diffusion layer, full: 14.528 um
zeta at layer thickness: 0.1662
inflow there / leading form: 0.8968
j Levich: 10.9587 mA/cm2
j full profile: 10.6258 mA/cm2
j two corrections: 10.6266 mA/cm2
j finite differences: 10.6258 mA/cm2
Levich above full: 3.133 %
full below Levich: 3.037 %
D inferred by Levich: 7.638e-06 cm2/s
error of inferred D: -4.52 %
oxygen input: 0.2 mmol/L, D 2.5e-05 cm2/s
oxygen current, unpurged: 8.4 % of j
acid input: 1.0 mol/L
migration gain, film estimate: 0.99 %
viscosity slope input: -1.8 %/K
current gain for +1 K: 1.70 %
Cu molar mass: 63.5 g/mol; bath: 1.06 g/cm3
wall suction gain: 0.034 %
rim diffusion length: 0.72 um
2l/R, scale of rim effect without its coefficient: 0.058 %
Reynolds number at rim: 818
all tests passed
```
